# Does the telegraph equation repair diffusion at short times?: a numerical check

```python
"""
Result under test: for carriers of fixed speed v in three dimensions with
isotropic scattering at rate 1/tau, the P1 (telegraph) equation has its front
at v*t/sqrt(3), while the kinetic equation has it at v*t. The telegraph
equation gives the exact mean-square displacement but not the fourth moment.

Symbols: x = distance from a plane source, mu = cosine of direction with x,
n = density integrated over the plane, k = wavenumber, D = v^2 tau / 3.
Unless a unit is named, time is in tau and length in l = v*tau.
Carriers start at x = 0 with isotropic directions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc, expit, iv

rng = np.random.default_rng(12345)
C_P1 = 1 / np.sqrt(3)
gauss = np.polynomial.legendre.leggauss


def kinetic_transform(wavenumbers, t, nodes=64):
    """Fourier transform of the kinetic density, by discrete ordinates."""
    mu, w = gauss(nodes)
    gain = np.outer(np.ones(nodes), w / 2)
    out = []
    for k in wavenumbers:
        generator = gain - np.diag(1 + 1j * k * mu)
        f = expm(t * generator) @ np.ones(nodes)
        out.append((w / 2 @ f).real)
    return np.array(out)


def telegraph_transform(k, t, speed=C_P1, rate=1.0):
    """Fourier transform of n from the pair of equations for n and J."""
    generator = np.array([[0, -1j * k], [-1j * k * speed**2, -rate]])
    return expm(t * generator)[0, 0].real


def kinetic_moments(t, nodes=8):
    """<x^2> and <x^4> from the exact hierarchy of x-moments of f."""
    mu, w = gauss(nodes)
    scatter = np.outer(np.ones(nodes), w / 2) - np.eye(nodes)
    big = np.kron(np.eye(5), scatter)
    for j in range(1, 5):
        big[j*nodes:(j+1)*nodes, (j-1)*nodes:j*nodes] = j * np.diag(mu)
    start = np.zeros(5 * nodes)
    start[:nodes] = 1
    m = (expm(t * big) @ start).reshape(5, nodes) @ (w / 2)
    return m[2], m[4]


def fraction_beyond(t, distances):
    """Kinetic fraction with |x| > a; unscattered part taken analytically."""
    z, w = gauss(100)
    k = 30 * (z + 1) / t
    wk = 30 * w / t
    collided = kinetic_transform(k, t) - np.exp(-t) * np.sin(k*t) / (k*t)
    return np.array([1 - np.exp(-t) * a / t
                     - 2/np.pi * np.sum(wk * collided * np.sin(k*a) / k)
                     for a in distances])


def random_walk(number, t, rate=1.0, screening=None):
    """Positions at time t; screening=None means isotropic scattering."""
    x = np.zeros(number)
    mu = rng.uniform(-1, 1, number)
    left = np.full(number, float(t))
    active = np.arange(number)
    while active.size:
        flight = rng.exponential(1 / rate, active.size)
        step = np.minimum(flight, left[active])
        x[active] += mu[active] * step
        survives = flight < left[active]
        left[active] -= step
        active = active[survives]
        if screening is None:
            mu[active] = rng.uniform(-1, 1, active.size)
        else:
            a = screening
            p = rng.uniform(0, 1, active.size)
            u = 1 / (1/a - p * (1/a - 1/(2 + a))) - a
            cos_t = np.clip(1 - u, -1, 1)
            phi = rng.uniform(0, 2*np.pi, active.size)
            old = mu[active]
            new = old * cos_t + np.sqrt((1 - old**2) * (1 - cos_t**2)) * np.cos(phi)
            mu[active] = np.clip(new, -1, 1)
    return x


def msd_formula(t):
    return 2/3 * (t - 1 + np.exp(-t))


def fourth_telegraph(t):
    return 8/3 * (t**2/2 - 2*t + 3 - np.exp(-t) * (t + 3))


def fourth_excess(t):
    return 32/15 * (t - 3 + np.exp(-t) * (t**2/2 + 2*t + 3))


# --- Front speeds of P_N: streaming matrix built by quadrature --------------
def pn_front(order):
    mu, w = gauss(order + 4)
    basis = np.array([np.sqrt((2*l + 1)/2)
                      * np.polynomial.legendre.Legendre.basis(l)(mu)
                      for l in range(order + 1)])
    return np.linalg.eigvalsh((basis * w * mu) @ basis.T).max()


pn = {order: pn_front(order) for order in (1, 3, 7, 15)}
for order, speed in pn.items():
    roots = np.polynomial.legendre.Legendre.basis(order + 1).roots()
    assert abs(speed - roots.real.max()) < 1e-9
assert abs(pn[1] - C_P1) < 1e-12
assert pn[1] < pn[3] < pn[7] < pn[15] < 1

# --- Closed telegraph solution, confined to |x| <= t/sqrt(3) ----------------
z, w = gauss(80)
angle = np.pi/2 * z
for t in (0.5, 1.0, 4.0):
    x = C_P1 * t * np.sin(angle)
    rho = t * np.cos(angle)
    inside = np.exp(-t/2) / (4*C_P1) * (iv(0, rho/2) + t/rho * iv(1, rho/2))
    weight = w * np.pi/2 * C_P1 * t * np.cos(angle)
    for k in (0.0, 0.7, 3.0, 12.0):
        closed = np.exp(-t/2) * np.cos(k*C_P1*t) + np.sum(weight*inside*np.cos(k*x))
        assert abs(closed - telegraph_transform(k, t)) < 1e-9

# --- Two directions only (one dimension): telegraph is exact, front at v ----
for k in (0.5, 2.0, 9.0):
    two_way = np.full((2, 2), 0.5) - np.diag([1 + 1j*k, 1 - 1j*k])
    density = (expm(1.3 * two_way) @ np.ones(2)).mean().real
    assert abs(density - telegraph_transform(k, 1.3, speed=1.0)) < 1e-11

# --- Moments ---------------------------------------------------------------
for t in (0.3, 1.0, 3.0, 10.0):
    m2, m4 = kinetic_moments(t)
    assert abs(m2 / msd_formula(t) - 1) < 1e-9
    assert abs(m4 / (fourth_telegraph(t) + fourth_excess(t)) - 1) < 1e-7
    k = 0.01
    m2_tel = 2 * (1 - telegraph_transform(k, t)) / k**2
    assert abs(m2_tel / m2 - 1) < 1e-3
    # fourth moment of the telegraph solution from its spikes and interior
    xs = C_P1 * t * np.sin(angle)
    rho = t * np.cos(angle)
    inside = np.exp(-t/2) / (4*C_P1) * (iv(0, rho/2) + t/rho * iv(1, rho/2))
    m4_tel = (np.exp(-t/2) * (C_P1*t)**4
              + np.sum(w * np.pi/2 * C_P1 * rho * inside * xs**4))
    assert abs(m4_tel / fourth_telegraph(t) - 1) < 1e-7

ratio_times = (0.1, 1.0, 10.0, 100.0)
ratio4 = []
for t in ratio_times:
    xs = C_P1 * t * np.sin(angle)
    ratio4.append(fourth_telegraph(t) / kinetic_moments(t)[1])
assert abs(ratio4[0] - 5/9) < 0.02 and abs(ratio4[-1] - 1) < 0.03
assert all(np.diff(ratio4) > 0)

# --- Forcing the front to v at fixed D: relaxation rate becomes 3/tau -------
t_early, k_small = 0.01, 0.1
forced = 2 * (1 - telegraph_transform(k_small, t_early, 1.0, 3.0)) / k_small**2
forced_ratio = forced / kinetic_moments(t_early)[0]
assert abs(forced_ratio - 3) < 0.05
late = 40.0
forced_late = 2 * (1 - telegraph_transform(1e-3, late, 1.0, 3.0)) / 1e-6
assert abs(forced_late / (2/3 * (late - 1/3)) - 1) < 1e-3

# --- Carriers beyond the telegraph front -----------------------------------
table_times = (0.1, 0.5, 1.0, 2.0, 5.0, 10.0)
table = []
for t in table_times:
    beyond, near_edge, past_v = fraction_beyond(t, (C_P1*t, 0.95*t, t))
    assert abs(past_v) < 2e-3       # truncated k-integral at the sharp edge
    assert beyond > np.exp(-t) * (1 - C_P1)
    table.append(beyond)
    if t in (1.0, 2.0):
        walk = np.abs(random_walk(400000, t))
        for a, expected in ((C_P1*t, beyond), (0.95*t, near_edge)):
            sigma = np.sqrt(expected * (1 - expected) / walk.size)
            assert abs(np.mean(walk > a) - expected) < 5*sigma + 1e-3
assert all(np.diff(table) < 0)

# --- Compact source in three dimensions: sign of the density ---------------
width, t3 = 0.1, 1.0
z3, w3 = gauss(140)
k3, w3 = 30 * (z3 + 1), 30 * w3
r = np.linspace(0.02, 1.6, 400)
kernel = np.sin(np.outer(r, k3)) * (k3 * w3 * np.exp(-(k3*width)**2 / 2))
kernel /= (2 * np.pi**2 * r)[:, None]
n_kin = kernel @ kinetic_transform(k3, t3)
n_tel = kernel @ np.array([telegraph_transform(k, t3) for k in k3])
assert n_kin.min() > -1e-5 * n_kin.max()
assert n_tel.min() < -0.05 * n_tel.max()

# --- Worked example: spin-tagged electrons in degenerate n-GaAs -------------
density_cm3, mobility_cm2, mass_ratio = 1e18, 3000.0, 0.067
permittivity, gap_eV, temperature = 12.9, 1.52, 20.0
splitting_eVA3, plane_nm = 20.0, 50.0
e, hbar, kB = const.e, const.hbar, const.k
mass = mass_ratio * const.m_e
density = density_cm3 * 1e6
kF = (3 * np.pi**2 * density)**(1/3)
speed = hbar * kF / mass
fermi = (hbar*kF)**2 / (2*mass)
tau = mobility_cm2 * 1e-4 * mass / e
path = speed * tau
diffusivity = speed**2 * tau / 3
distance = plane_nm * 1e-9
t_true, t_tel = distance / speed, np.sqrt(3) * distance / speed
s_tel = t_tel / tau
past_iso = fraction_beyond(s_tel, (distance/path,))[0] / 2


def diffusion_past(t):
    return erfc(distance / np.sqrt(4 * diffusivity * t)) / 2


# Thermal spread of speed, weighted by density of states times -df/dE
def speed_spread(T):
    y = np.linspace(0, 80, 40001)
    target = 2/3 * (fermi / (kB*T))**1.5
    eta = brentq(lambda h: np.trapezoid(np.sqrt(y)*expit(h-y), y) - target
                 if hasattr(np, "trapezoid")
                 else np.trapz(np.sqrt(y)*expit(h-y), y) - target, -10, 60)
    weight = np.sqrt(y) * expit(eta-y) * expit(y-eta)
    mean = np.sum(weight * np.sqrt(y)) / np.sum(weight)
    mean_square = np.sum(weight * y) / np.sum(weight)
    return np.sqrt(mean_square - mean**2) / mean


spread_cold, spread_room = speed_spread(temperature), speed_spread(300.0)

# Nonparabolic band E(1 + alpha E) = hbar^2 k^2 / 2m
alpha = (1 - mass_ratio)**2 / gap_eV
slowdown = 1 - 1 / np.sqrt(1 + 4 * alpha * fermi / e)

# Screened-impurity scattering (Born, Thomas-Fermi), same transport time
eps = permittivity * const.epsilon_0
q_screen2 = e**2 * mass * kF / (np.pi**2 * hbar**2 * eps)
a_screen = q_screen2 / (2 * kF**2)
total = quad(lambda u: 1/(u + a_screen)**2, 0, 2)[0]
transport = quad(lambda u: u/(u + a_screen)**2, 0, 2)[0]
rate_ratio = total / transport
walk = random_walk(400000, s_tel, rate_ratio, a_screen)
squares = walk**2
assert abs(squares.mean() - msd_formula(s_tel)) < 5*squares.std()/np.sqrt(walk.size)
past_forward = np.mean(np.abs(walk) > distance/path) / 2
assert past_forward > 0.01

# Electron-electron scale, spin relaxation, wavelength, plasma response
ee_ratio = (kB*temperature)**2 / (hbar*fermi) * tau
d = rng.normal(size=(200000, 3))
d /= np.linalg.norm(d, axis=1)[:, None]
field2 = np.mean((d[:, 0]*(d[:, 1]**2 - d[:, 2]**2))**2
                 + (d[:, 1]*(d[:, 2]**2 - d[:, 0]**2))**2)
omega = 2 * splitting_eVA3 * e * 1e-30 * kF**3 / hbar
spin_time = 1 / (omega**2 * field2 * tau)
spin_loss = 1 - np.exp(-t_tel / spin_time)
plasma = np.sqrt(density * e**2 / (eps * mass)) * tau

print("MODEL RESULTS")
for order, value in pn.items():
    print(f"P{order} front speed / v = {value:.4f}")
for t, value in zip(table_times, table):
    print(f"t/tau={t:4.1f}: fraction beyond vt/sqrt3 = {100*value:.1f} %")
print(f"Same fraction at t -> 0 = {100*(1 - C_P1):.1f} %")
for t, value in zip(ratio_times, ratio4):
    print(f"t/tau={t:5.1f}: <x^4> telegraph/kinetic = {value:.3f}")
print(f"Front forced to v: <x^2> ratio at t=0.01 tau = {forced_ratio:.2f}")
print(f"3D source width {width} l, t = {t3} tau:")
print(f"  telegraph min/max density = {n_tel.min()/n_tel.max():.3f}")
print(f"  radius of telegraph minimum = {r[n_tel.argmin()]:.2f} l")
print("EXAMPLE: n-GaAs, rough typical inputs")
print(f"Electron density = {density_cm3:.1e} cm^-3")
print(f"Mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"Effective mass = {mass_ratio} m_e")
print(f"Relative permittivity = {permittivity}")
print(f"Band gap = {gap_eV} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Fermi energy = {1e3*fermi/e:.1f} meV")
print(f"Fermi speed v = {speed*1e-3:.0f} nm/ps")
print(f"Telegraph front speed = {C_P1*speed*1e-3:.0f} nm/ps")
print(f"Scattering time tau = {tau*1e12:.4f} ps")
print(f"Mean free path = {path*1e9:.1f} nm")
print(f"Diffusivity = {diffusivity*1e4:.0f} cm2/s")
print(f"Marked plane at {plane_nm:.0f} nm")
print(f"True first arrival = {t_true*1e12:.4f} ps")
print(f"Telegraph first arrival = {t_tel*1e12:.4f} ps")
print(f"Telegraph arrival / tau = {s_tel:.3f}")
print(f"Past plane then, kinetic = {100*past_iso:.1f} %")
print(f"Past plane then, diffusion = {100*diffusion_past(t_tel):.1f} %")
print(f"Past plane at true arrival, diffusion = {100*diffusion_past(t_true):.1f} %")
print("NEGLECTED EFFECTS")
print(f"Speed spread (rms) at 20 K = {100*spread_cold:.1f} %")
print(f"Speed spread (rms) at 300 K = {100*spread_room:.1f} %")
print(f"Speed loss by nonparabolicity = {100*slowdown:.1f} %")
print(f"Impurities: total/transport rate = {rate_ratio:.2f}")
print(f"Impurities: past plane at telegraph arrival = {100*past_forward:.1f} %")
print(f"Unscattered then: isotropic = {100*np.exp(-s_tel):.1f} %")
print(f"Unscattered then: impurities = {100*np.exp(-rate_ratio*s_tel):.1f} %")
print(f"Electron-electron rate x tau, scale = {ee_ratio:.3f}")
print(f"Spin splitting constant (rough) = {splitting_eVA3:.0f} eV A^3")
print(f"Spin relaxation time, estimate for isotropic scattering = {spin_time*1e12:.0f} ps")
print(f"Spin lost by telegraph arrival, overestimate from long-time exponential = {100*spin_loss:.1f} %")
print(f"Fermi wavelength = {2*np.pi/kF*1e9:.1f} nm")
print(f"Gap between fronts then = {(speed*t_tel - distance)*1e9:.1f} nm")
print(f"Plasma frequency x tau if charged (static permittivity, no phonon coupling) = {plasma:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
MODEL RESULTS
P1 front speed / v = 0.5774
P3 front speed / v = 0.8611
P7 front speed / v = 0.9603
P15 front speed / v = 0.9894
t/tau= 0.1: fraction beyond vt/sqrt3 = 40.7 %
t/tau= 0.5: fraction beyond vt/sqrt3 = 35.2 %
t/tau= 1.0: fraction beyond vt/sqrt3 = 29.4 %
t/tau= 2.0: fraction beyond vt/sqrt3 = 20.8 %
t/tau= 5.0: fraction beyond vt/sqrt3 = 7.7 %
t/tau=10.0: fraction beyond vt/sqrt3 = 1.7 %
Same fraction at t -> 0 = 42.3 %
t/tau=  0.1: <x^4> telegraph/kinetic = 0.560
t/tau=  1.0: <x^4> telegraph/kinetic = 0.604
t/tau= 10.0: <x^4> telegraph/kinetic = 0.855
t/tau=100.0: <x^4> telegraph/kinetic = 0.984
Front forced to v: <x^2> ratio at t=0.01 tau = 2.98
3D source width 0.1 l, t = 1.0 tau:
  telegraph min/max density = -1.144
  radius of telegraph minimum = 0.46 l
EXAMPLE: n-GaAs, rough typical inputs
Electron density = 1.0e+18 cm^-3
Mobility = 3000 cm2/Vs
Effective mass = 0.067 m_e
Relative permittivity = 12.9
Band gap = 1.52 eV
Temperature = 20 K
Fermi energy = 54.4 meV
Fermi speed v = 535 nm/ps
Telegraph front speed = 309 nm/ps
Scattering time tau = 0.1143 ps
Mean free path = 61.1 nm
Diffusivity = 109 cm2/s
Marked plane at 50 nm
True first arrival = 0.0935 ps
Telegraph first arrival = 0.1620 ps
Telegraph arrival / tau = 1.418
Past plane then, kinetic = 12.7 %
Past plane then, diffusion = 20.0 %
Past plane at true arrival, diffusion = 13.4 %
NEGLECTED EFFECTS
Speed spread (rms) at 20 K = 2.9 %
Speed spread (rms) at 300 K = 29.5 %
Speed loss by nonparabolicity = 5.7 %
Impurities: total/transport rate = 3.04
Impurities: past plane at telegraph arrival = 13.2 %
Unscattered then: isotropic = 24.2 %
Unscattered then: impurities = 1.3 %
Electron-electron rate x tau, scale = 0.009
Spin splitting constant (rough) = 20 eV A^3
Spin relaxation time, estimate for isotropic scattering = 35 ps
Spin lost by telegraph arrival, overestimate from long-time exponential = 0.5 %
Fermi wavelength = 20.3 nm
Gap between fronts then = 36.6 nm
Plasma frequency x tau if charged (static permittivity, no phonon coupling) = 6.9
ALL CHECKS PASSED
```
